**Height covariance of a two-level interface with Poisson steps**

The program tests $C(x)=D^2e^{-2\nu|x|}$, where $D$ is half the step height, $\nu$ is the step density along a line and $\Lambda=1/(2\nu)$ is the correlation length. It builds a long profile from random terrace lengths and asserts that the measured covariance agrees with the formula at five distances. For a step height of 0.27 nm and a mean terrace of 3.0 nm, the output gives $D=0.135$ nm and $\Lambda=1.50$ nm; over the five distances the simulated $C/D^2$ differs from the formula by about 0.001 at most, which is the size of the statistical error. Further assertions cover a known starting level, unequal terraces, terraces that avoid short lengths, steps confined to lattice sites, several independent layers and the variance of a scan mean. The line spectra are compared both with numerical integrals of the covariance and with Fourier integrals of simulated profiles. The terraces that avoid short lengths follow a gamma distribution of shape 2. At the same mean terrace length, the output shows that this law halves the spectrum at zero wave number, yet raises it by 37 % at the Fermi backscattering value; other laws that avoid short terraces give other figures. Confining steps to sites 0.38 nm apart shortens the correlation length by 13 %.

## Numerical check

```python
# Result under test: a profile with two levels +D and -D whose steps are
# Poisson distributed with density nu along a line has height covariance
#     C(x) = D^2 exp(-2 nu |x|),   correlation length Lambda = 1/(2 nu).
# D = half the step height; lengths in nm, wave numbers q in 1/nm.
# Spectrum convention: S(q) = integral of C(x) exp(-i q x) dx, in nm^3.
# Profiles are built from random terrace lengths and measured directly.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import expm
from scipy.stats import binom, poisson

rng = np.random.default_rng(20240)

# Chosen, rough values for a silicon (001)/oxide channel. The step height
# is that of a double atomic layer; a single-layer step is about 0.136 nm.
step_height = 0.27
mean_terrace = 3.0
site_spacing = 0.38
scan_length = 50.0
temperature = 300.0
mass_ratio = 0.19
sheet_density_cm2 = 5e12
valleys = 2
upper_terrace, lower_terrace = 4.0, 2.0
layers = 4

D = step_height / 2
nu = 1 / mean_terrace
Lam = 1 / (2 * nu)


def covariance(x):
    return D**2 * np.exp(-2 * nu * np.abs(x))


def covariance_spaced(x):
    return covariance(x) * np.cos(2 * nu * x)


def spectrum(q):
    return 2 * D**2 * Lam / (1 + (q * Lam)**2)


def spectrum_spaced(q):
    u = q * Lam
    return D**2 * Lam * (1 / (1 + (1 + u)**2) + 1 / (1 + (1 - u)**2))


# ---------- measurement of simulated profiles ----------
def height_at(edges, x):
    """Height at x; the first terrace is the upper one."""
    return D * (1 - 2 * (np.searchsorted(edges, x) % 2))


def measured_covariance(edges, x):
    origins = np.arange(100.0, edges[-1] - 100.0, 6.0)
    first = height_at(edges, origins)
    second = height_at(edges, origins + x)
    return np.mean(first * second) - first.mean() * second.mean()


def measured_spectrum(edges, q, window=400.0):
    """Mean square Fourier integral of the profile per unit length."""
    borders = np.concatenate(([0.0], edges))
    signs = 1 - 2 * (np.arange(len(edges)) % 2)
    phases = np.exp(-1j * q * borders)
    pieces = D * signs * np.diff(phases) / (-1j * q)
    total = np.concatenate(([0.0], np.cumsum(pieces)))
    cuts = np.arange(100.0, edges[-1] - 100.0, window)
    index = np.searchsorted(edges, cuts)
    partial = D * signs[index] * (np.exp(-1j * q * cuts) - phases[index])
    values = total[index] + partial / (-1j * q)
    return np.mean(np.abs(np.diff(values))**2) / window


number = 3_000_000
edges = np.cumsum(rng.exponential(mean_terrace, number))
edges_spaced = np.cumsum(rng.gamma(2.0, mean_terrace / 2, number))
means = np.where(np.arange(number) % 2 == 0, upper_terrace, lower_terrace)
edges_unequal = np.cumsum(rng.exponential(1.0, number) * means)

# ---------- main result ----------
# About 1.5 million samples: statistical error near 0.001 D^2.
tol = 0.005 * D**2
distances = [0.2, 0.75, 1.5, 3.0, 4.5]
simulated = [measured_covariance(edges, x) for x in distances]
for x, value in zip(distances, simulated):
    assert abs(value - covariance(x)) < tol
    n = np.arange(80)
    weights = poisson.pmf(n, nu * x)
    assert abs(np.sum((-1.0)**n * weights) - np.exp(-2 * nu * x)) < 1e-12
    odd = weights[1::2].sum()
    assert abs(odd - (1 - np.exp(-2 * nu * x)) / 2) < 1e-12

# ---------- level known at the origin ----------
x1, x2 = 0.6, 1.5
origins = np.arange(100.0, edges[-1] - 100.0, 6.0)
origins = origins[height_at(edges, origins) > 0]
h1, h2 = height_at(edges, origins + x1), height_at(edges, origins + x2)
known_start = D**2 * (np.exp(-2 * nu * (x2 - x1))
                      - np.exp(-2 * nu * (x1 + x2)))
assert abs(h1.mean() - D * np.exp(-2 * nu * x1)) < 0.005 * D
assert abs(np.mean(h1 * h2) - h1.mean() * h2.mean() - known_start) < tol

# ---------- backscattering wave numbers and spectra ----------
mass = mass_ratio * const.m_e
k_thermal = np.sqrt(mass * const.k * temperature) / const.hbar * 1e-9
density_nm2 = sheet_density_cm2 * 1e-14
k_fermi = np.sqrt(4 * np.pi * density_nm2 / (2 * valleys))
fermi_meV = ((const.hbar * k_fermi * 1e9)**2 / (2 * mass)
             / const.e * 1e3)
thermal_meV = const.k * temperature / const.e * 1e3
q_thermal, q_fermi = 2 * k_thermal, 2 * k_fermi
for q in (q_thermal, q_fermi):
    for cov, spec, profile in (
            (covariance, spectrum, edges),
            (covariance_spaced, spectrum_spaced, edges_spaced)):
        integral = 2 * quad(lambda x: cov(x) * np.cos(q * x),
                            0, 60, limit=200)[0]
        assert abs(integral / spec(q) - 1) < 1e-7
        # About 20000 windows: error near 1 %, finite-window bias below 1 %.
        assert abs(measured_spectrum(profile, q) / spec(q) - 1) < 0.04

# ---------- terraces that avoid short lengths ----------
for x in distances:
    value = measured_covariance(edges_spaced, x)
    assert abs(value - covariance_spaced(x)) < tol

# ---------- unequal upper and lower terraces ----------
rate_a, rate_b = 1 / upper_terrace, 1 / lower_terrace
rate_sum = rate_a + rate_b
variance_unequal = step_height**2 * rate_a * rate_b / rate_sum**2
density_unequal = len(edges_unequal) / edges_unequal[-1]
assert abs(density_unequal / nu - 1) < 0.01
for x in distances:
    value = measured_covariance(edges_unequal, x)
    assert abs(value - variance_unequal * np.exp(-rate_sum * x)) < tol

# ---------- steps only at lattice sites ----------
p_site = nu * site_spacing
for sites in (1, 4, 9):
    k = np.arange(sites + 1)
    parity = np.sum((-1.0)**k * binom.pmf(k, sites, p_site))
    assert abs(parity - (1 - 2 * p_site)**sites) < 1e-12
Lam_lattice = -site_spacing / np.log(1 - 2 * p_site)

# ---------- several independent layers, same total step density ----------
# State k = number of layers in their upper level.
rate = nu / layers
generator = np.zeros((layers + 1, layers + 1))
for k in range(layers + 1):
    if k < layers:
        generator[k, k + 1] = rate * (layers - k)
    if k > 0:
        generator[k, k - 1] = rate * k
    generator[k, k] = -generator[k].sum()
stationary = binom.pmf(np.arange(layers + 1), layers, 0.5)
assert np.max(np.abs(stationary @ generator)) < 1e-12
assert abs(-stationary @ np.diag(generator) - nu) < 1e-12
level = D * (2 * np.arange(layers + 1) - layers)
for x in distances:
    value = (stationary * level) @ expm(generator * x) @ level
    assert abs(value - layers * D**2 * np.exp(-2 * nu * x / layers)) < 1e-12
rms_layers = np.sqrt(layers) * D
Lam_layers = layers / (2 * nu)

# ---------- removal of the mean of a finite scan ----------
ratio = Lam / scan_length
mean_variance = 2 * D**2 * ratio * (1 - ratio * (1 - np.exp(-1 / ratio)))
borders = np.concatenate(([0.0], edges))
signs = 1 - 2 * (np.arange(number) % 2)
area = np.concatenate(([0.0], np.cumsum(D * signs * np.diff(borders))))
cuts = np.arange(100.0, edges[-1] - 100.0, scan_length)
scan_means = np.diff(np.interp(cuts, borders, area)) / scan_length
assert abs(np.mean(scan_means**2) / mean_variance - 1) < 0.03

# ---------- printed numbers ----------
print(f"step height: {step_height:.2f} nm")
print(f"mean terrace length: {mean_terrace:.1f} nm")
print(f"step density nu: {nu:.4f} 1/nm")
print(f"rms height D: {D:.3f} nm")
print(f"variance D^2: {D**2:.6f} nm^2")
print(f"correlation length Lambda: {Lam:.3f} nm")
print("x (nm) | C/D^2 formula | C/D^2 simulated | chance opposite")
for x, value in zip(distances, simulated):
    c = covariance(x) / D**2
    print(f"{x:.2f} | {c:.4f} | {value / D**2:.4f} | {(1 - c) / 2:.4f}")
print(f"known + start, x1, x2: {x1:.1f}, {x2:.1f} nm")
print(f"known + start, mean/D at x1: {np.exp(-2 * nu * x1):.4f}")
print(f"known + start, covariance/D^2: {known_start / D**2:.4f}")
print(f"same separation, even start, C/D^2: "
      f"{covariance(x2 - x1) / D**2:.4f}")
print(f"temperature: {temperature:.0f} K; mass ratio: {mass_ratio:.2f}")
print(f"thermal energy kT: {thermal_meV:.1f} meV")
print(f"sheet density: {sheet_density_cm2:.1e} cm^-2; valleys: {valleys}")
print(f"zero-temperature Fermi energy: {fermi_meV:.1f} meV")
print(f"S(0), Poisson: {spectrum(0):.5f} nm^3")
print(f"S(0), spaced terraces: {spectrum_spaced(0):.5f} nm^3")
for name, q in (("thermal", q_thermal), ("Fermi", q_fermi)):
    print(f"{name} backscattering q: {q:.3f} 1/nm; q*Lambda: {q * Lam:.3f}")
    print(f"{name} S(q), Poisson: {spectrum(q):.5f} nm^3")
    print(f"{name} S(q), spaced terraces: {spectrum_spaced(q):.5f} nm^3")
    print(f"{name} ratio spaced/Poisson: "
          f"{spectrum_spaced(q) / spectrum(q):.3f}")
print(f"spaced terraces, C/D^2 at Lambda: "
      f"{covariance_spaced(Lam) / D**2:.4f}")
print(f"Poisson, C/D^2 at Lambda: {covariance(Lam) / D**2:.4f}")
print(f"unequal terraces: {upper_terrace:.1f} and {lower_terrace:.1f} nm")
print(f"unequal terraces, rms height: {np.sqrt(variance_unequal):.4f} nm")
print(f"unequal terraces, correlation length: {1 / rate_sum:.3f} nm")
print(f"site spacing: {site_spacing:.2f} nm; step chance: {p_site:.4f}")
print(f"lattice sites, correlation length: {Lam_lattice:.3f} nm")
print(f"lattice sites, change of length: "
      f"{100 * (Lam_lattice / Lam - 1):.1f} %")
print(f"independent layers: {layers}; rms height: {rms_layers:.3f} nm")
print(f"independent layers, correlation length: {Lam_layers:.2f} nm")
print(f"scan length: {scan_length:.0f} nm")
print(f"variance lost with scan mean: {100 * mean_variance / D**2:.2f} %")
print("done: every assertion held")
```

Printed output:

```
step height: 0.27 nm
mean terrace length: 3.0 nm
step density nu: 0.3333 1/nm
rms height D: 0.135 nm
variance D^2: 0.018225 nm^2
correlation length Lambda: 1.500 nm
x (nm) | C/D^2 formula | C/D^2 simulated | chance opposite
0.20 | 0.8752 | 0.8754 | 0.0624
0.75 | 0.6065 | 0.6072 | 0.1967
1.50 | 0.3679 | 0.3680 | 0.3161
3.00 | 0.1353 | 0.1358 | 0.4323
4.50 | 0.0498 | 0.0486 | 0.4751
known + start, x1, x2: 0.6, 1.5 nm
known + start, mean/D at x1: 0.6703
known + start, covariance/D^2: 0.3022
same separation, even start, C/D^2: 0.5488
temperature: 300 K; mass ratio: 0.19
thermal energy kT: 25.9 meV
sheet density: 5.0e+12 cm^-2; valleys: 2
zero-temperature Fermi energy: 31.5 meV
S(0), Poisson: 0.05468 nm^3
S(0), spaced terraces: 0.02734 nm^3
thermal backscattering q: 0.508 1/nm; q*Lambda: 0.762
thermal S(q), Poisson: 0.03460 nm^3
thermal S(q), spaced terraces: 0.03253 nm^3
thermal ratio spaced/Poisson: 0.940
Fermi backscattering q: 0.793 1/nm; q*Lambda: 1.189
Fermi S(q), Poisson: 0.02265 nm^3
Fermi S(q), spaced terraces: 0.03111 nm^3
Fermi ratio spaced/Poisson: 1.374
spaced terraces, C/D^2 at Lambda: 0.1988
Poisson, C/D^2 at Lambda: 0.3679
unequal terraces: 4.0 and 2.0 nm
unequal terraces, rms height: 0.1273 nm
unequal terraces, correlation length: 1.333 nm
site spacing: 0.38 nm; step chance: 0.1267
lattice sites, correlation length: 1.301 nm
lattice sites, change of length: -13.3 %
independent layers: 4; rms height: 0.270 nm
independent layers, correlation length: 6.00 nm
scan length: 50 nm
variance lost with scan mean: 5.82 %
done: every assertion held
```
